**Appendix: Gauge-independent integration of the energy density for the Ga- and As-terminated faces of GaAs(001)**

**1. Premises and conventions**

A GaAs slab has a Ga-terminated face towards +z and an As-terminated face towards −z, with z along [001]. Its total energy gives the sum of the two face energies. Here an energy is assigned to each face by integrating an energy density up to a cut through the interior. The premises are as follows.

(a) The slab is periodic in x and y, with cell area A. Far outside, the electron density n and its gradient vanish, the electrostatic potential φ is constant on each side, and the field E = −∇φ vanishes.

(b) The density is n = Σᵢ fᵢ|ψᵢ|², with weights fᵢ ≥ 0 that include spin. The ions are represented by smooth charge distributions. The total charge density is ρ = ρ_ion − en with e > 0, and ∇·E = ρ/ε₀. All fields are smooth, so the divergence theorem applies.

(c) Near the cut, the one-particle density matrix and ρ have the periodicity and point symmetry of bulk zinc blende. The potential φ is periodic there, which means that no macroscopic field is present.

(d) The remaining energy terms follow one fixed rule. Exchange and correlation are given by a local function of n. Nonlocal pseudopotential terms and ionic self-energy corrections are assigned to their ions. An ion centred in the cutting plane is counted half on each side.

The cut is the plane z = z₀. The Ga-face region is z > z₀ and the As-face region is z < z₀, each over one cell of area A.

**2. Two kinetic energy densities**

The Laplacian and gradient forms are

t_L = −(ħ²/2m) Σᵢ fᵢ Re(ψᵢ*∇²ψᵢ),
t_G = (ħ²/2m) Σᵢ fᵢ |∇ψᵢ|².

Applying the product rule twice to the density gives

∇²n = 2 Σᵢ fᵢ Re(ψᵢ*∇²ψᵢ) + 2 Σᵢ fᵢ |∇ψᵢ|².

Multiplication by ħ²/4m turns the first term into −t_L and the second into t_G. Therefore

t_L − t_G = −(ħ²/4m) ∇²n.  (1)

This step does not use orthogonality of the ψᵢ.

Now integrate (1) over the Ga-face region. Opposite side walls cancel by lateral periodicity, and the vacuum end contributes nothing. At the cut the outward normal is −z, so the minus sign in (1) is reversed:

T_L − T_G = (ħ²/4m) ∫_A ∂n/∂z dx dy, taken at z = z₀.  (2)

For the As-face region the outward normal is +z and the difference has the opposite sign. The slab total is the same in both forms.

**3. Two electrostatic energy densities**

The charge-potential and field forms are

u_ρ = ρφ/2,  u_E = ε₀|E|²/2.

From ∇·(φE) = ∇φ·E + φ∇·E = −|E|² + ρφ/ε₀ it follows that

u_ρ − u_E = (ε₀/2) ∇·(φE).  (3)

Integration over the Ga-face region gives

U_ρ − U_E = −(ε₀/2) ∫_A φE_z dx dy, taken at z = z₀.  (4)

The zero of φ is a further freedom. If φ is replaced by φ + C, with C constant, U_ρ changes by CQ/2, where Q is the charge of the region. Gauss's law gives

Q = −ε₀ ∫_A E_z dx dy, taken at z = z₀.  (5)

**4. Conditions on the cut**

Consider the family of energy densities

ε(λ,κ) = t_G + λ(t_L − t_G) + u_E + κ(u_ρ − u_E) + ε_r,

where λ and κ are real constants and ε_r collects the terms of premise (d). By (2) and (4), the energy of the Ga-face region is

E(λ,κ) = E(0,0) + λ(ħ²/4m) ∫_A ∂n/∂z dx dy − κ(ε₀/2) ∫_A φE_z dx dy.  (6)

Since λ and κ vary independently, the region energy is the same for the whole family if and only if both plane integrals vanish. For this to hold with every choice of the zero of φ, the integral of E_z must vanish too. The three conditions are thus zero net flux through the cut of

∇n, φE and E.  (7)

The third condition is neutrality of the region, and it does not imply the second. To see this, put k = 2π/a, with a the cubic lattice constant and a Ga site at the origin, and take the zinc blende potential

φ = c₁ sin kx sin ky sin kz + c₂ cos kx cos ky cos kz.

Each term of E_z averages to zero over x and y, so the flux of E vanishes through every (001) plane. In the product φE_z the cross terms average to zero, while sin²kx sin²ky and cos²kx cos²ky each average to 1/4. The lateral mean is therefore

⟨φE_z⟩ = (k/8)(c₂² − c₁²) sin 2kz.  (8)

For c₁² ≠ c₂² this vanishes only where z is a multiple of a/4, and these are the atomic planes.

**5. Atomic (001) planes satisfy all three conditions**

Place the origin on a Ga site in the cut and consider the fourfold rotoinversion

S: (x, y, z) → (−y, x, −z).

S maps the face-centred cubic Ga lattice onto itself. It takes the As site (a/4)(1, 1, 1) to (a/4)(−1, 1, −1), which differs from the original site by the lattice vector (a/2)(−1, 0, −1). S is therefore a symmetry of the bulk crystal. With the origin on an As site, the same argument holds with the two species exchanged.

By premise (c), n(Sr) = n(r) and ρ(Sr) = ρ(r). The function φ(Sr) − φ(r) then satisfies Laplace's equation and is periodic, so it is bounded and, by Liouville's theorem, constant. At the fixed point r = 0 it is zero. Hence φ(Sr) = φ(r).

Because S is orthogonal, the gradient of an invariant scalar transforms as a vector. Each field G in (7) thus obeys G(Sr) = S G(r), whose z component reads

G_z(Sr) = −G_z(r).  (9)

S maps the plane z = 0 onto itself by a rotation through a right angle. The primitive surface lattice is square, with area a²/2, so the rotated primitive cell is again a primitive cell. Let Φ be the flux of G through it. Rotating the integration variable leaves the area element unchanged, and (9) reverses the integrand. This gives Φ = −Φ, so Φ = 0. A larger surface cell, such as that of a reconstruction, contains a whole number m of primitive cells, and its flux is also zero.

A cut through any bulk-like atomic (001) plane therefore gives a region energy independent of λ, κ and the zero of φ. The proof does not require G_z to vanish at each point of the plane. It also covers any other change of the energy density by a divergence ∇·G, provided that G is smooth, laterally periodic, zero in the vacuum and obeys (9) at the cut.

**6. Energy of one face**

The face energy must also be independent of which atomic plane is chosen. Under S the bulk energy density is an invariant scalar, so its lateral average is even about every Ga plane and every As plane. These planes alternate at spacing a/4. Reflection of the average about an As plane shows that the two slices adjoining that plane have equal energy. Together they fill a volume (a²/2)(a/2) = a³/4 per primitive surface cell, which is one bulk primitive cell containing one GaAs unit. Each slice therefore carries E_b/2 per primitive surface cell, where E_b is the bulk energy per GaAs unit. The half-counting in premise (d) assigns half a Ga ion and half an As ion to each slice.

At zero temperature and pressure, equilibrium with the bulk requires μ_Ga + μ_As = E_b. For either face F, with region energy E_F and ion numbers N_Ga and N_As, define

γ_F = (E_F − N_Ga μ_Ga − N_As μ_As)/A.  (10)

Moving the cut inward by one atomic plane raises E_F by mE_b/2 and raises both ion numbers by m/2. The numerator of (10) changes by

m(E_b − μ_Ga − μ_As)/2 = 0.

Equation (10) thus assigns one energy to each face, whichever bulk-like atomic plane is used and whichever member of the family is integrated.

**7. Numerical illustration**

The illustration uses a laterally uniform model of the slab. Twelve planes lie at z_j = ja/4, with j = 0 to 11 and an assumed lattice constant a = 5.6 Å. Even j are As planes and odd j are Ga planes, so the slab ends in As at the bottom and in Ga at the top. Per primitive surface cell, A = a²/2, each plane carries Z_j electrons and an equal ionic charge, with assumed values Z = 5 for As and Z = 3 for Ga.

Define the normalised Gaussian

g_σ(ζ) = exp(−ζ²/2σ²)/(σ√(2π)).

The electrons of plane j occupy the function [g_s(z − z_j)/A]^(1/2) with weight Z_j and assumed width s = 0.8 Å. The ionic charge has the profile g_w with assumed width w = 0.4 Å. The charge density is then

ρ = (e/A) Σ_j Z_j [g_w(z − z_j) − g_s(z − z_j)].

The function P_σ(ζ) = (ζ/2) erf(ζ/(σ√2)) + σ²g_σ(ζ) has second derivative g_σ and tends to |ζ|/2 far away. The potential that vanishes on both sides of the slab is therefore

φ = (e/ε₀A) Σ_j Z_j [P_s(z − z_j) − P_w(z − z_j)].

The energies of the Ga-face region, integrated separately in each form, are in eV per primitive surface cell:

| Cut | T_L | T_G | U_ρ | U_E |
|---|---|---|---|---|
| Ga plane, j = 5 | 37.951 | 37.951 | 4.9475 | 4.9475 |
| midway between j = 5 and j = 6 | 35.773 | 34.554 | 5.9635 | 4.8997 |

At the Ga plane the two forms agree for both energies. At the midway cut, (2) gives T_L − T_G = 1.22 eV and (4) gives U_ρ − U_E = 1.06 eV, in agreement with the table. By (5), the midway region carries a charge of 0.293 e per cell, so its U_ρ also depends on the zero of φ.

With the midway cut, changing from the pair (t_G, u_E) to the pair (t_L, u_ρ) raises the model's Ga-face energy by 146 meV/Å² and lowers its As-face energy by the same amount. With the cut on the Ga plane, the same change of densities leaves both face energies unaltered.